# Superconductivity without a Spectral Gap: Magnetic Impurities in Abrikosov-Gorkov Theory: verification in Python

```python
"""Gapless superconductivity with magnetic impurities (Abrikosov-Gorkov theory).

Result under test: ln(Tc0/Tc) = psi(1/2 + rho) - psi(1/2), rho = alpha/(2 pi k Tc),
and at T = 0 the spectral gap closes at alpha/alpha_c = 2 exp(-pi/4), where the
order parameter and the superfluid stiffness are still finite.

Symbols: alpha = hbar/tau_s, pair-breaking energy; delta = order parameter;
delta00 = order parameter of the pure system at T = 0; a = alpha/delta;
u = renormalized frequency / renormalized order parameter;
gamma0 = half width from ordinary (nonmagnetic) scattering.
"Pure" means without magnetic impurities; ordinary scatterers may be present.
The printed stiffness and penetration-depth ratios are dirty-limit values,
for gamma0 much larger than delta and alpha, with the same gamma0 in the pure system.
Internal energy unit: k Tc0 = 1, and temperatures are in units of Tc0.
"""
import numpy as np
from scipy.constants import k as k_boltzmann, e as e_charge
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import digamma, polygamma

delta00 = np.pi * np.exp(-np.euler_gamma)
alpha_c = delta00 / 2


# ---------- derived formulas ----------
def critical_temperature(alpha):
    return brentq(lambda t: -np.log(t) - digamma(0.5 + alpha / (2 * np.pi * t))
                  + digamma(0.5), 1e-4, 1.0, xtol=1e-13)


def log_reduction(a):
    """ln(delta00/delta) at T = 0 as a function of a = alpha/delta."""
    if a <= 1:
        return np.pi * a / 4
    return np.arccosh(a) + 0.5 * (a * np.arcsin(1 / a) - np.sqrt(1 - 1 / a**2))


def order_parameter_zero_t(alpha):
    return brentq(lambda d: np.log(d / delta00) + log_reduction(alpha / d),
                  1e-3 * alpha, delta00, xtol=1e-13)


def spectral_gap(delta, alpha):
    a = alpha / delta
    return delta * (1 - a**(2 / 3))**1.5 if a < 1 else 0.0


def dos_at_zero(delta, alpha):
    return np.sqrt(1 - (delta / alpha)**2) if alpha > delta else 0.0


def stiffness_zero_t(delta, alpha):
    """Dirty-limit stiffness at T = 0 relative to the pure system."""
    a = alpha / delta
    s0 = np.sqrt(1 - 1 / a**2) if a > 1 else 0.0
    value = delta * np.arccos(s0) - alpha * (2 / 3 - s0 + s0**3 / 3)
    return value / (np.pi * delta00 / 2)


def condensation_energy(alpha):
    """Energy gain at T = 0 divided by N0, from integration over the coupling."""
    delta = order_parameter_zero_t(alpha)
    def integrand(d):
        return 2 * d * (np.log(delta00 / d) - log_reduction(alpha / d))
    middle = min(alpha, delta)
    total = quad(integrand, 0, middle, epsabs=1e-12)[0]
    if delta > middle:
        total += quad(integrand, middle, delta, epsabs=1e-12)[0]
    return total


# ---------- direct numerical solution ----------
def solve_u(omega, delta, alpha):
    """Newton iteration from above; the function of u is convex."""
    u = (omega + alpha) / delta
    for _ in range(80):
        root = np.sqrt(1 + u * u)
        u = u - (delta * u - alpha * u / root - omega) / (delta - alpha / root**3)
    return u


n_sum = 4000


def gap_residual(delta, t, alpha):
    """Matsubara gap equation; the tail of the sum is added as an integral."""
    omega = np.pi * t * (2 * np.arange(n_sum) + 1)
    u = solve_u(omega, delta, alpha)
    total = 2 * np.pi * t * np.sum(1 / omega - 1 / (delta * np.sqrt(1 + u * u)))
    return np.log(t) + total + alpha / (2 * np.pi * t * n_sum)


def stiffness_finite_t(delta, t, alpha):
    omega = np.pi * t * (2 * np.arange(n_sum) + 1)
    u = solve_u(omega, delta, alpha)
    total = 2 * np.pi * t * np.sum(1 / (1 + u * u))
    return (total + delta**2 / (2 * np.pi * t * n_sum)) / (np.pi * delta00 / 2)


def frequency_integral(function):
    return (quad(function, 0, 1, limit=200)[0]
            + quad(function, 1, np.inf, limit=200)[0])


def gap_integral_zero_t(delta, alpha):
    return frequency_integral(
        lambda w: 1 / (delta * np.sqrt(1 + solve_u(w, delta, alpha)**2))
        - 1 / np.sqrt(w * w + delta00**2))


def stiffness_from_flow(delta, alpha, gamma0):
    """Current of a weak superflow: frequency shifted by i*flow*cos(angle)."""
    mu, weight = np.polynomial.legendre.leggauss(8)
    flow = 1.0
    def integrand(w):
        u = solve_u(w, delta, alpha)
        d_ren = delta + (gamma0 - alpha / 2) / np.sqrt(1 + u * u)
        z = u * d_ren + 1j * flow * mu
        g = z / np.sqrt(z * z + d_ren**2)
        return gamma0 * 1.5 * np.sum(weight * mu * g.imag) / flow
    return frequency_integral(integrand)


pauli = [np.array([[0, 1], [1, 0]], complex), np.array([[0, -1j], [1j, 0]]),
         np.array([[1, 0], [0, -1]], complex)]
tau1, tau3 = np.kron(pauli[0], np.eye(2)), np.kron(pauli[2], np.eye(2))
spins = [np.kron(np.eye(2), s) for s in pauli]


def born_matrix(z, delta, alpha, gamma0):
    """Self-consistent Born 4x4 Green function; returns z~, delta~, DOS/N0."""
    n_grid = 200
    theta = -np.pi / 2 + (np.arange(n_grid) + 0.5) * np.pi / n_grid
    xi = np.tan(theta)
    weight = (1 + xi**2) / n_grid
    sigma = -0.5j * np.eye(4)
    for _ in range(600):
        inverse = (z * np.eye(4) - delta * tau1 - sigma)[None] - xi[:, None, None] * tau3
        g = np.tensordot(weight, np.linalg.inv(inverse), axes=(0, 0))
        new = gamma0 * tau3 @ g @ tau3 + alpha / 2 * sum(s @ g @ s for s in spins) / 3
        sigma = 0.5 * (sigma + new)
    return (z - np.trace(sigma) / 4, delta + np.trace(sigma @ tau1) / 4,
            -np.trace(g).imag / 4)


def dos_quartic(energy, a):
    """DOS/N0 at energy (units of delta) from the real-axis equation for v."""
    roots = np.roots([-1, 2 * energy, 1 - energy**2 - a**2, -2 * energy, energy**2])
    return np.max(np.abs(roots.imag)) / a


# ---------- tests ----------
# Matrix theory against the scalar equation; ordinary scattering must drop out.
for gamma0 in (0.0, 0.8):
    z_ren, d_ren, _ = born_matrix(0.4j, 1.0, 0.7, gamma0)
    assert abs(z_ren / (1j * d_ren) - solve_u(0.4, 1.0, 0.7)) < 1e-7

# Density of states: gapless case, then below and above the gap edge.
assert abs(born_matrix(1e-7j, 1.0, 1.2, 0.3)[2] - dos_at_zero(1.0, 1.2)) < 1e-5
assert abs(born_matrix(0.3 + 1e-7j, 1.0, 1.2, 0.3)[2] - dos_quartic(0.3, 1.2)) < 1e-5
edge = spectral_gap(1.0, 0.5)
assert born_matrix(0.9 * edge + 1e-7j, 1.0, 0.5, 0.3)[2] < 1e-4
assert born_matrix(1.1 * edge + 1e-7j, 1.0, 0.5, 0.3)[2] > 0.05
assert dos_quartic(0.999 * edge, 0.5) < 1e-6 < 1e-3 < dos_quartic(1.001 * edge, 0.5)

# Critical temperature: explicit nonlinear sum at a tiny order parameter.
for ratio in (0.3, 0.7, 0.95):
    t_sum = brentq(lambda t: gap_residual(1e-3, t, ratio * alpha_c), 0.05, 1.0)
    assert abs(t_sum - critical_temperature(ratio * alpha_c)) < 2e-5
rho_grid = np.logspace(-3, 3, 200)
assert np.all(rho_grid * polygamma(1, 0.5 + rho_grid) < 1)
assert abs((1 - critical_temperature(1e-3)) / 1e-3 - np.pi / 4) < 2e-3
t_low = 1e-3
alpha_limit = brentq(lambda x: -np.log(t_low) - digamma(0.5 + x / (2 * np.pi * t_low))
                     + digamma(0.5), 0.1, 2.0)
assert abs(alpha_limit / alpha_c - 1) < 1e-5

# Order parameter at T = 0 on both sides of gap closing, by frequency quadrature.
for ratio in (0.5, 0.85, 0.95, 0.99):
    alpha = ratio * alpha_c
    assert abs(gap_integral_zero_t(order_parameter_zero_t(alpha), alpha)) < 1e-6
onset_numeric = brentq(lambda x: gap_integral_zero_t(x, x), 0.5, 1.2, xtol=1e-9) / alpha_limit
onset_formula = 2 * np.exp(-np.pi / 4)
assert abs(onset_numeric - onset_formula) < 2e-5
alpha = 0.9999 * alpha_c
assert abs(order_parameter_zero_t(alpha)**2
           / (12 * alpha**2 * np.log(alpha_c / alpha)) - 1) < 2e-3

# Stiffness: response to a superflow, and slope of the condensation energy.
pure_flow = stiffness_from_flow(delta00, 0.0, 2e4)
for ratio in (0.5, 0.95):
    alpha = ratio * alpha_c
    delta = order_parameter_zero_t(alpha)
    closed = stiffness_zero_t(delta, alpha)
    assert abs(stiffness_from_flow(delta, alpha, 2e4) / pure_flow / closed - 1) < 2e-3
    step = 1e-3
    slope = (condensation_energy(alpha + step) - condensation_energy(alpha - step)) / (2 * step)
    assert abs(-slope / (np.pi * delta00 / 2) / closed - 1) < 1e-3
alpha = 0.5 * alpha_c
delta = order_parameter_zero_t(alpha)
assert abs(stiffness_finite_t(delta, 0.01, alpha) - stiffness_zero_t(delta, alpha)) < 1e-4

# A gapless interval below Tc exists also for weak pair breaking.
def gap_closing_temperature(alpha):
    return brentq(lambda t: gap_residual(alpha, t, alpha), 0.02, 1.0)


for ratio in (0.1, 0.5, 0.8):
    alpha = ratio * alpha_c
    t_close, t_c = gap_closing_temperature(alpha), critical_temperature(alpha)
    assert t_close < t_c
    t_mid = 0.5 * (t_close + t_c)
    delta_mid = brentq(lambda d: gap_residual(d, t_mid, alpha), 1e-4, 1.8)
    assert 1e-3 < delta_mid < alpha

# ---------- worked example ----------
tc0_kelvin = 5.0
dos_per_ev = 0.5
exchange_ev = 0.1
mev = k_boltzmann * tc0_kelvin / e_charge * 1e3
alpha_per_fraction = 2 * np.pi * dos_per_ev * exchange_ev**2 * 1e3 / mev
c_crit = alpha_c / alpha_per_fraction
c_onset = onset_formula * c_crit
alpha_on = onset_formula * alpha_c
delta_on = order_parameter_zero_t(alpha_on * (1 - 1e-10))

print(f"Tc0 = {tc0_kelvin:.2f} K")
print(f"N0 = {dos_per_ev:.2f} per eV per atom per spin")
print(f"JS = {exchange_ev:.2f} eV")
print(f"Born parameter (pi N0 JS)^2 = {(np.pi * dos_per_ev * exchange_ev)**2:.4f}")
print(f"k Tc0 = {mev:.4f} meV")
print(f"Delta00 = {delta00 * mev:.4f} meV")
print(f"Delta00/(k Tc0) = {delta00:.4f}")
print(f"alpha_c = {alpha_c * mev:.4f} meV")
print(f"alpha per atomic percent = {alpha_per_fraction * mev / 100:.4f} meV")
print(f"critical concentration = {100 * c_crit:.4f} percent")
print(f"gap closing at T=0: alpha/alpha_c, formula = {onset_formula:.5f}")
print(f"gap closing at T=0: alpha/alpha_c, numerical = {onset_numeric:.5f}")
print(f"gap-closing concentration at T=0 = {100 * c_onset:.4f} percent")
print("At gap closing, T=0:")
print(f"  Delta = {delta_on * mev:.4f} meV")
print(f"  Delta/Delta00 = {delta_on / delta00:.4f}")
stiff_on = stiffness_zero_t(delta_on, alpha_on)
print(f"  relative stiffness = {stiff_on:.4f}")
print(f"  penetration depth / pure value = {1 / np.sqrt(stiff_on):.3f}")
print(f"  Tc = {critical_temperature(alpha_on) * tc0_kelvin:.4f} K")
print("Table: Tc in K; alpha, Delta, E_G in meV at T=0;")
print("W = condensation energy / pure value")
print("c(%)  al/alc  alpha   Tc     Delta   E_G     N(0)/N0 stiff   W")
for percent in (0.30, 0.60, 0.90, 1.15, 1.20):
    alpha = alpha_per_fraction * percent / 100
    delta = order_parameter_zero_t(alpha)
    print(f"{percent:.2f}  {alpha / alpha_c:.4f}  {alpha * mev:.4f}"
          f"  {critical_temperature(alpha) * tc0_kelvin:.3f}"
          f"  {delta * mev:.4f}  {spectral_gap(delta, alpha) * mev:.4f}"
          f"  {dos_at_zero(delta, alpha):.4f}  {stiffness_zero_t(delta, alpha):.4f}"
          f"  {condensation_energy(alpha) / (delta00**2 / 2):.5f}")

alpha = alpha_per_fraction * 1.15 / 100
delta = order_parameter_zero_t(alpha)
t_c = critical_temperature(alpha)
print("Case 1.15 percent:")
print(f"  rho at Tc = {alpha / (2 * np.pi * t_c):.4f}")
print(f"  alpha/Delta at T=0 = {alpha / delta:.4f}")
print(f"  penetration depth / pure value = {1 / np.sqrt(stiffness_zero_t(delta, alpha)):.3f}")

alpha = alpha_per_fraction * 0.60 / 100
t_close, t_c = gap_closing_temperature(alpha), critical_temperature(alpha)
t_mid = 0.5 * (t_close + t_c)
delta_mid = brentq(lambda d: gap_residual(d, t_mid, alpha), 1e-4, 1.8)
print("Case 0.60 percent at finite temperature:")
print(f"  gap closes at T = {t_close * tc0_kelvin:.4f} K")
print(f"  Tc = {t_c * tc0_kelvin:.4f} K")
print(f"  midpoint temperature = {t_mid * tc0_kelvin:.4f} K")
print(f"  Delta at midpoint = {delta_mid * mev:.4f} meV")
print(f"  N(0)/N0 at midpoint = {dos_at_zero(delta_mid, alpha):.4f}")
print(f"  stiffness / pure T=0 value = {stiffness_finite_t(delta_mid, t_mid, alpha):.4f}")
print("all assertions hold")
```

Running it gives:

```
Tc0 = 5.00 K
N0 = 0.50 per eV per atom per spin
JS = 0.10 eV
Born parameter (pi N0 JS)^2 = 0.0247
k Tc0 = 0.4309 meV
Delta00 = 0.7600 meV
Delta00/(k Tc0) = 1.7639
alpha_c = 0.3800 meV
alpha per atomic percent = 0.3142 meV
critical concentration = 1.2096 percent
gap closing at T=0: alpha/alpha_c, formula = 0.91188
gap closing at T=0: alpha/alpha_c, numerical = 0.91188
gap-closing concentration at T=0 = 1.1030 percent
At gap closing, T=0:
  Delta = 0.3465 meV
  Delta/Delta00 = 0.4559
  relative stiffness = 0.2624
  penetration depth / pure value = 1.952
  Tc = 1.1058 K
Table: Tc in K; alpha, Delta, E_G in meV at T=0;
W = condensation energy / pure value
c(%)  al/alc  alpha   Tc     Delta   E_G     N(0)/N0 stiff   W
0.30  0.2480  0.0942  4.115  0.6818  0.4276  0.0000  0.8445  0.64032
0.60  0.4960  0.1885  3.157  0.5918  0.2307  0.0000  0.6734  0.34398
0.90  0.7441  0.2827  2.061  0.4772  0.0763  0.0000  0.4700  0.11961
1.15  0.9508  0.3613  0.803  0.2744  0.0000  0.6506  0.1656  0.00670
1.20  0.9921  0.3770  0.309  0.1160  0.0000  0.9515  0.0296  0.00019
Case 1.15 percent:
  rho at Tc = 0.8313
  alpha/Delta at T=0 = 1.3168
  penetration depth / pure value = 2.458
Case 0.60 percent at finite temperature:
  gap closes at T = 3.0303 K
  Tc = 3.1574 K
  midpoint temperature = 3.0939 K
  Delta at midpoint = 0.1342 meV
  N(0)/N0 at midpoint = 0.7022
  stiffness / pure T=0 value = 0.0313
all assertions hold
```
